# Steady Surface Fraction of Implanted Primary Atoms under Sputtering: verification in Python

```python
"""Surface fraction of implanted primary atoms under steady sputtering.

Result under test: c_surface = 1/Y for Y > 1, where Y is the mean number of
atoms of ALL species removed per primary, with full retention of primaries
and no preferential emission.
Symbols: s = atoms per nm^2 above a point (depth counted in atoms),
G(s) = share of primaries that come to rest above s, fluence = primaries/nm^2.
Formulas for the profile and the transient are compared with a simulation
that inserts and removes single atoms in columns of 1 nm^2 cross-section.
"""
import numpy as np
from scipy.constants import e as charge
from scipy.integrate import quad, solve_ivp
from scipy.special import gammainc, gammaincinv

rng = np.random.default_rng(12345)

# Round model parameters
Y = 2.5                    # atoms removed per primary, all species
density = 50.0             # atoms/nm^3
mean_depth = 25.0          # nm
spread = 10.0              # nm
current_density = 1.0e-3   # A/cm^2
beam_voltage = 30.0e3      # V
spot_radius = 5.0e-6       # m
conductivity = 100.0       # W/(m K), rough
shape = (mean_depth / spread) ** 2
scale = density * spread ** 2 / mean_depth   # atoms/nm^2
LAYER = 100                # atoms in emitting layer, preferential runs
PROFILE = 4000             # atoms kept for depth profiles


def G(s):
    return gammainc(shape, np.maximum(s, 0.0) / scale)


def steady_profile(s, total_yield):
    return (1.0 - G(s)) / (total_yield - G(s))


def transient_surface(fluence, total_yield):
    """Surface fraction G(s0)/Y with ds0/dfluence = Y - G(s0)."""
    sol = solve_ivp(lambda f, s: total_yield - G(s), (0.0, fluence), [0.0],
                    rtol=1e-9, atol=1e-7)
    return float(G(sol.y[0, -1]) / total_yield)


def bombard(total_yield, columns, ions, swaps=0, preference=1.0,
            retained=1.0):
    """Atom-by-atom simulation; the end of each bytearray is the surface.

    1 marks a primary atom and 0 a target atom. Returns, per ion number,
    the primaries removed, all atoms removed, the primary fraction in the
    emitting layer (preferential runs only), and the final depth profile.
    """
    out_primary = np.zeros(ions)
    out_all = np.zeros(ions)
    layer = np.zeros(ions)
    profile = np.zeros(PROFILE)
    for _ in range(columns):
        depths = rng.gamma(shape, scale, ions).astype(int).tolist()
        removals = np.floor(total_yield + rng.random(ions)).astype(int)
        sticks = (rng.random(ions) < retained).tolist()
        out_all += removals
        column = bytearray(int(total_yield * ions) + 8500)
        taken = [0] * ions
        in_layer = [0.0] * ions
        if swaps:
            pairs = rng.integers(1, 1501, (ions, swaps, 2)).tolist()
        if preference != 1.0:
            draws = iter(rng.random(int(removals.sum())).tolist())
        for i, k in enumerate(removals.tolist()):
            if sticks[i]:
                column.insert(len(column) - depths[i], 1)
            if swaps:
                for a, b in pairs[i]:
                    column[-a], column[-b] = column[-b], column[-a]
            if preference == 1.0:
                if k:
                    taken[i] = column.count(1, len(column) - k)
                    del column[-k:]
            else:
                for _k in range(k):
                    n = column.count(1, len(column) - LAYER)
                    weight = preference * n
                    species = int(next(draws) < weight / (weight + LAYER - n))
                    del column[column.rfind(species)]
                    taken[i] += species
                in_layer[i] = column.count(1, len(column) - LAYER) / LAYER
        out_primary += taken
        layer += in_layer
        profile += np.frombuffer(bytes(column[-PROFILE:]), np.uint8)[::-1]
    return out_primary, out_all, layer / columns, profile / columns


def emitted_fraction(run, start, stop):
    return run[0][start:stop].sum() / run[1][start:stop].sum()


# Main run: steady fraction, transient, profile, retained dose
columns = 200
main = bombard(Y, columns, 3000)
c_sim = emitted_fraction(main, 2000, 3000)
assert abs(c_sim - 1.0 / Y) < 0.006
target_yield = (main[1] - main[0])[2000:].sum() / (1000 * columns)
assert abs(1.0 / (1.0 + target_yield) - c_sim) < 0.006

transient = []
for f in (300, 500, 800, 1200):
    sim = emitted_fraction(main, f - 50, f + 50)
    formula = transient_surface(f, Y)
    assert abs(sim - formula) < 0.015
    transient.append((f, formula, sim))

profile_rows = []
for depth_nm in (10.0, 25.0, 40.0):
    n = int(depth_nm * density)
    sim = main[3][n - 50:n + 50].mean()
    formula = float(steady_profile(n, Y))
    assert abs(sim - formula) < 0.02
    profile_rows.append((depth_nm, formula, sim))

dose = quad(lambda s: steady_profile(s, Y), 0, 8000, limit=200)[0]
dose_sim = main[3].sum()
assert abs(dose_sim - dose) < 0.03 * dose

# Strong internal mixing changes the transient but not the steady fraction
mixed = bombard(Y, 60, 5000, swaps=4)
c_mixed = emitted_fraction(mixed, 4000, 5000)
early_mixed = emitted_fraction(mixed, 150, 250)
early_plain = emitted_fraction(main, 150, 250)
assert abs(c_mixed - 1.0 / Y) < 0.01
assert early_mixed - early_plain > 0.01

# Yield below one: the surface fraction tends to one
Y_low = 0.5
low = bombard(Y_low, 60, 8000)
c_low = emitted_fraction(low, 7000, 8000)
c_low_formula = transient_surface(7500, Y_low)
assert abs(c_low - c_low_formula) < 0.01 and c_low > 0.98

# Incomplete retention and preferential emission
retained_test = 0.9
part = bombard(Y, 60, 3000, retained=retained_test)
c_part = emitted_fraction(part, 2000, 3000)
assert abs(c_part - retained_test / Y) < 0.01
preferential = []
for r in (1.5, 1.0 / 1.5):
    run = bombard(Y, 40, 3500, preference=r)
    sim = run[2][2500:].mean()
    formula = 1.0 / (1.0 + r * (Y - 1.0))
    assert abs(sim - formula) < 0.012
    preferential.append((r, formula, sim))

# Fluence at which the surface reaches 95 % of its steady fraction
s95 = scale * gammaincinv(shape, 0.95)
f95 = quad(lambda s: 1.0 / (Y - G(s)), 0, s95)[0]
assert abs(transient_surface(f95, Y) - 0.95 / Y) < 1e-5
flux = current_density / charge * 1e-14          # primaries/(nm^2 s)
recession = (Y - 1.0) * f95 / density            # nm

# Sizes of neglected effects
fresh_yield = 2.0
reflected = 0.01
volume_mismatch = 0.10
volume_shift = dose * volume_mismatch / density
c_1nm = float(steady_profile(1.0 * density, Y))
heat_flux = current_density * 1e4 * beam_voltage   # W/m^2
heating = heat_flux * spot_radius / conductivity   # centre of uniform disc

print(f"total yield Y: {Y:.2f} atoms/primary")
print(f"atomic density: {density:.0f} atoms/nm^3")
print(f"implant depth mean, spread: {mean_depth:.0f}, {spread:.0f} nm")
print(f"gamma shape: {shape:.2f}; scale: {scale:.0f} atoms/nm^2")
print(f"mean depth in atoms: {mean_depth*density:.0f} atoms/nm^2")
print(f"current density: {current_density*1e3:.1f} mA/cm^2")
print(f"primary flux: {flux:.2f} /(nm^2 s)")
print(f"steady surface fraction 1/Y: {1/Y:.4f}")
print(f"  simulated: {c_sim:.4f}")
print(f"target atoms removed per primary, simulated: {target_yield:.4f}")
print("fluence (/nm^2), surface fraction formula, simulated:")
for f, a, b in transient:
    print(f"  {f:5d}  {a:.4f}  {b:.4f}")
print("depth (nm), steady fraction formula, simulated:")
for d, a, b in profile_rows:
    print(f"  {d:5.1f}  {a:.4f}  {b:.4f}")
print(f"retained dose formula: {dose:.1f} /nm^2")
print(f"  simulated: {dose_sim:.1f} /nm^2")
print(f"depth origin s0 at 95 %: {s95:.0f} atoms/nm^2")
print(f"  same depth: {s95/density:.1f} nm")
print(f"fluence to 95 % of steady: {f95:.0f} /nm^2")
print(f"  converted: {f95*1e14:.3e} /cm^2")
print(f"  as charge: {f95*1e14*charge*1e6:.3e} uC/cm^2")
print(f"time to 95 %: {f95/flux:.1f} s")
print(f"surface recession by then: {recession:.1f} nm")
print(f"mixed column, steady fraction: {c_mixed:.4f}")
print(f"fraction at 200 /nm^2, mixed: {early_mixed:.4f}")
print(f"fraction at 200 /nm^2, unmixed: {early_plain:.4f}")
print(f"yield {Y_low}: fraction at 7500 /nm^2 formula: {c_low_formula:.4f}")
print(f"  simulated: {c_low:.4f}")
print(f"retained share {retained_test}: formula {retained_test/Y:.4f}")
print(f"  simulated: {c_part:.4f}")
print("preference r, surface fraction formula, simulated:")
for r, a, b in preferential:
    print(f"  {r:.3f}  {a:.4f}  {b:.4f}")
print(f"reflection {reflected:.2f}: fraction {(1-reflected)/Y:.4f}")
print(f"fresh yield {fresh_yield:.1f} misused: {1/fresh_yield:.4f}")
print(f"volume mismatch {volume_mismatch:.2f}: shift {volume_shift:.2f} nm")
print(f"steady fraction at 1 nm depth: {c_1nm:.6f}")
print(f"beam voltage: {beam_voltage/1e3:.0f} kV")
print(f"spot radius: {spot_radius*1e6:.0f} um")
print(f"thermal conductivity: {conductivity:.0f} W/(m K)")
print(f"beam heating at spot centre: {heating:.4f} K")
print("tests ok")
```

Printed output:

```
total yield Y: 2.50 atoms/primary
atomic density: 50 atoms/nm^3
implant depth mean, spread: 25, 10 nm
gamma shape: 6.25; scale: 200 atoms/nm^2
mean depth in atoms: 1250 atoms/nm^2
current density: 1.0 mA/cm^2
primary flux: 62.42 /(nm^2 s)
steady surface fraction 1/Y: 0.4000
  simulated: 0.4008
target atoms removed per primary, simulated: 1.4966
fluence (/nm^2), surface fraction formula, simulated:
    300  0.0574  0.0608
    500  0.1978  0.1968
    800  0.3339  0.3342
   1200  0.3883  0.3902
depth (nm), steady fraction formula, simulated:
   10.0  0.3921  0.3929
   25.0  0.2295  0.2296
   40.0  0.0508  0.0513
retained dose formula: 558.3 /nm^2
  simulated: 558.5 /nm^2
depth origin s0 at 95 %: 2170 atoms/nm^2
  same depth: 43.4 nm
fluence to 95 % of steady: 1081 /nm^2
  converted: 1.081e+17 /cm^2
  as charge: 1.732e+04 uC/cm^2
time to 95 %: 17.3 s
surface recession by then: 32.4 nm
mixed column, steady fraction: 0.4004
fraction at 200 /nm^2, mixed: 0.0471
fraction at 200 /nm^2, unmixed: 0.0143
yield 0.5: fraction at 7500 /nm^2 formula: 0.9947
  simulated: 0.9949
retained share 0.9: formula 0.3600
  simulated: 0.3596
preference r, surface fraction formula, simulated:
  1.500  0.3077  0.3088
  0.667  0.5000  0.4976
reflection 0.01: fraction 0.3960
fresh yield 2.0 misused: 0.5000
volume mismatch 0.10: shift 1.12 nm
steady fraction at 1 nm depth: 0.400000
beam voltage: 30 kV
spot radius: 5 um
thermal conductivity: 100 W/(m K)
beam heating at spot centre: 0.0150 K
tests ok
```
